# Mass-contrast scattering of a 2 THz phonon by boron in silicon: a program that tests the result

```python
"""
Phonon scattering by boron atoms in silicon, from mass contrast alone.

Result under test:
    mean free path = 4 pi v^4 / (n V0^2 delta^2 omega^4)
n      boron atoms per volume        V0     volume per silicon atom
delta  (M_B - M_Si) / M_Si           omega  angular frequency of the phonon
v      sound speed, equal for all three polarizations (Debye model)
The program also sizes some effects that this mass-only estimate leaves out,
but not the dispersion of real silicon, which at 4 THz makes the path
several times shorter than the Debye value.
SI units are used inside; lattice tests use mass = spring = spacing = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

hbar, kB, qe, me = const.hbar, const.k, const.e, const.m_e
pi = np.pi

# ---------------------------------------------------------------- inputs
boron_density = 1e20 * 1e6
frequency = 2e12
speed = 6400.0
temperature = 300.0
lattice_constant = 0.5431e-9
boron_mass_u = 10.81
isotope_mass_u = np.array([27.97693, 28.97649, 29.97377])
isotope_share = np.array([0.92223, 0.04685, 0.03092])
# rough values, used only to size neglected effects
speed_long, speed_trans = 9000.0, 5400.0
conductivity = 150.0
hole_mass = 0.5 * me
deformation_potential = 5.0 * qe
permittivity = 11.7
spring_change = 0.3

# ---------------------------------------------------------------- estimate
silicon_mass_u = np.sum(isotope_share * isotope_mass_u)
delta = (boron_mass_u - silicon_mass_u) / silicon_mass_u
V0 = lattice_constant**3 / 8
density = silicon_mass_u * const.atomic_mass / V0
omega = 2 * pi * frequency
wave_number = omega / speed
boron_fraction = boron_density * V0


def cross_section(angular_frequency):
    return V0**2 * delta**2 * angular_frequency**4 / (4 * pi * speed**4)


def mass_path(angular_frequency):
    return 1 / (boron_density * cross_section(angular_frequency))


path_boron = mass_path(omega)
rate_boron = speed / path_boron
assert 50e-6 < path_boron < 65e-6


# ------------------------------------- lattice simulation with one wrong mass
def simulated_rate(w, mass_change, size=56, dt=0.2):
    """Scattered power / incident energy per site, from Newton's law.

    The field is incident wave + scattered wave; only the latter is stepped.
    The mass change is switched on smoothly. The run ends before scattered
    waves can travel around the periodic box and return to the defect.
    """
    old = np.zeros((size, size, size), dtype=complex)
    now = old.copy()
    energies = []
    for step in range(261):
        t = step * dt
        ramp = np.sin(0.5 * pi * min(t / 16.0, 1.0))**2
        change = mass_change * ramp
        force = -6 * now
        for axis in range(3):
            force += np.roll(now, 1, axis)
            force += np.roll(now, -1, axis)
        new = 2 * now - old + dt**2 * force
        drive = change * w**2 * np.exp(-1j * w * t)
        acceleration = (force[0, 0, 0] + drive) / (1 + change)
        new[0, 0, 0] = (2 * now[0, 0, 0] - old[0, 0, 0]
                        + dt**2 * acceleration)
        if step in (130, 260):
            kinetic = 0.5 * np.sum(np.abs(new - now)**2) / dt**2
            elastic = -0.5 * np.vdot(new, force).real
            energies.append(kinetic + elastic)
        old, now = now, new
    power = (energies[1] - energies[0]) / (130 * dt)
    return power / w**2


rate_low = simulated_rate(0.4, delta)
rate_high = simulated_rate(0.6, delta)
rate_heavy = simulated_rate(0.6, -delta)
formula_low = delta**2 * 0.4**4 / (4 * pi)
simulation_ratio = rate_low / formula_low
frequency_power = np.log(rate_high / rate_low) / np.log(1.5)
# remaining differences: lattice dispersion and response beyond lowest order
assert abs(simulation_ratio - 1) < 0.08
assert abs(frequency_power - 4) < 0.25
assert rate_high < rate_heavy

# ------------------------------------- random defects scatter independently
rng = np.random.default_rng(7)
edge, share = 20, 0.1
count = int(share * edge**3)
intensity = []
for sample in range(3000):
    sites = rng.choice(edge**3, count, replace=False)
    coordinates = np.unravel_index(sites, (edge, edge, edge))
    for x in coordinates:
        phase_sum = np.sum(np.exp(2j * pi * x / edge))
        intensity.append(abs(phase_sum)**2)
independence_ratio = np.mean(intensity) / count
# statistical error of the mean is about one percent
assert abs(independence_ratio - (1 - share)) < 0.05

# ------------------------------------- response beyond lowest order
omega_debye = speed * (6 * pi**2 / V0)**(1 / 3)
x_debye = omega / omega_debye
log_term = 0.5 * x_debye * np.log((1 + x_debye) / (1 - x_debye))
onsite_response = -3 / omega_debye**2 * (1 - log_term)
principal_value = quad(lambda y: -y**2 / (x_debye + y), 0, 1,
                       weight='cauchy', wvar=x_debye)[0]
assert np.isclose(onsite_response, 3 * principal_value / omega_debye**2,
                  rtol=1e-6)
beyond_factor = 1 / (1 + delta * omega**2 * onsite_response)**2

# ------------------------------------- directions for angular averages
cosines, weights = np.polynomial.legendre.leggauss(24)
angles = 2 * pi * (np.arange(48) + 0.5) / 48
C, A = np.meshgrid(cosines, angles, indexing='ij')
S = np.sqrt(1 - C**2)
directions = np.array([S * np.cos(A), S * np.sin(A), C])
direction_weight = np.repeat(weights[:, None], 48, axis=1) / 96

# ------------------------------------- unequal sound speeds
polarization = np.array([1.0, 2.0, 2.0]) / 3
projection = np.tensordot(polarization, directions, axes=1)
long_share = np.sum(direction_weight * projection**2)
assert np.isclose(long_share, 1 / 3, atol=1e-10)
speed_factor = speed**3 * (1 / speed_long**3 + 2 / speed_trans**3) / 3
path_long = speed_long / (rate_boron * speed_factor)
path_trans = speed_trans / (rate_boron * speed_factor)


# ------------------------------------- changed springs around the defect
def spring_factor(ka):
    """Lowest-order rate with mass and spring change / with mass only."""
    k_in = ka * np.array([1.0, 2.0, 2.0]) / 3
    amplitude = np.full(C.shape, -delta * ka**2, dtype=complex)
    for i in range(3):
        for sign in (1, -1):
            outgoing = 1 - np.exp(-1j * sign * ka * directions[i])
            incoming = 1 - np.exp(1j * sign * k_in[i])
            amplitude += spring_change * outgoing * incoming
    average = np.sum(direction_weight * np.abs(amplitude)**2)
    return average / (delta * ka**2)**2


spring_formula = 1 + 4 / 3 * (spring_change / delta)**2
assert abs(spring_factor(0.05) - spring_formula) < 0.01
equal_spring_change = abs(delta) * np.sqrt(3) / 2

# ------------------------------------- natural silicon isotopes
isotope_variance = np.sum(isotope_share
                          * (isotope_mass_u / silicon_mass_u - 1)**2)
path_isotope = (4 * pi * speed**4
                / (V0 * isotope_variance * omega**4))


# ------------------------------------- anharmonic scattering at 300 K
def mode_heat(w):
    """Heat capacity of one mode in units of kB."""
    y = hbar * w / (kB * temperature)
    return (0.5 * y / np.sinh(0.5 * y))**2


heat_average = quad(lambda s: mode_heat(s * omega_debye), 1e-9, 1)[0]
path_times_w2 = (2 * pi**2 * speed**2 * conductivity
                 / (kB * omega_debye * heat_average))
path_anharmonic = path_times_w2 / omega**2


def conductivity_part(s):
    w = s * omega_debye
    states = 3 * w**2 / (2 * pi**2 * speed**3)
    path = path_anharmonic * (omega / w)**2
    return states * kB * mode_heat(w) * speed * path / 3 * omega_debye


assert np.isclose(quad(conductivity_part, 1e-6, 1)[0], conductivity,
                  rtol=1e-4)

# ------------------------------------- absorption by degenerate holes
# this coupling acts on longitudinal phonons only; the Debye speed is used
# for them here, and their higher real speed would weaken the absorption
k_fermi = (3 * pi**2 * boron_density)**(1 / 3)
fermi_energy = (hbar * k_fermi)**2 / (2 * hole_mass)
assert wave_number < 2 * k_fermi
rate_hole = (deformation_potential**2 * hole_mass**2 * omega
             / (2 * pi * density * speed * hbar**3))


def occupation(energy):
    return 1 / (np.exp((energy - fermi_energy) / (kB * temperature)) + 1)


# explicit sum over hole states, energy conservation as a narrow Gaussian
k_step = 2.5 * k_fermi / 800
k_grid = (np.arange(800)[:, None] + 0.5) * k_step
c_grid = -1 + (np.arange(4000)[None, :] + 0.5) / 2000
energy = (hbar * k_grid)**2 / (2 * hole_mass)
gain = hbar**2 * (2 * k_grid * wave_number * c_grid
                  + wave_number**2) / (2 * hole_mass)
width = 1.5e-3 * qe
delta_function = (np.exp(-0.5 * ((gain - hbar * omega) / width)**2)
                  / (width * np.sqrt(2 * pi)))
integrand = (k_grid**2 * delta_function
             * (occupation(energy) - occupation(energy + gain)))
state_sum = np.sum(integrand) * k_step / 2000 / (2 * pi**2)
coupling = deformation_potential**2 * hbar * wave_number / (2 * density * speed)
rate_hole_sum = 2 * pi / hbar * coupling * state_sum
hole_ratio = rate_hole_sum / rate_hole
# the closed form is for a sharp Fermi edge; the sum is taken at 300 K
assert abs(hole_ratio - 1) < 0.12

fermi_states = hole_mass * k_fermi / (pi**2 * hbar**2)
screening_k2 = qe**2 * fermi_states / (permittivity * const.epsilon_0)
screening = (wave_number**2 / (wave_number**2 + screening_k2))**2
path_hole_bare = speed / rate_hole
path_hole = path_hole_bare / screening
path_cold = 1 / (1 / path_boron + 1 / path_isotope + 1 / path_hole)
path_total = 1 / (1 / path_cold + 1 / path_anharmonic)
assert path_total < path_cold < 0.1 * path_boron

# ---------------------------------------------------------------- output
um = 1e6
print(f"boron density: {boron_density / 1e6:.1e} cm^-3")
print(f"phonon frequency: {frequency / 1e12:.1f} THz")
print(f"Debye speed: {speed:.0f} m/s")
print(f"silicon lattice constant: {lattice_constant * 1e9:.4f} nm")
print(f"boron mass: {boron_mass_u:.2f} u")
print(f"silicon mean mass: {silicon_mass_u:.3f} u")
print(f"mass contrast delta: {delta:.4f}")
print(f"delta squared: {delta**2:.4f}")
print(f"volume per Si atom V0: {V0 * 1e27:.5f} nm^3")
print(f"boron site fraction: {boron_fraction:.5f}")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"wavelength: {speed / frequency * 1e9:.2f} nm")
print(f"boron spacing n^(-1/3): {boron_density**(-1/3) * 1e9:.2f} nm")
print(f"cross-section: {cross_section(omega) * 1e18:.3e} nm^2")
print(f"mass-only scattering rate: {rate_boron:.3e} 1/s")
print(f"mass-only lifetime: {1e9 / rate_boron:.2f} ns")
print(f"MASS-ONLY MEAN FREE PATH: {path_boron * um:.1f} um")
print(f"same at 1 THz: {mass_path(omega / 2) * um:.0f} um")
print(f"same at 4 THz: {mass_path(omega * 2) * um:.2f} um")
print(f"simulated rate / formula: {simulation_ratio:.3f}")
print(f"simulated power of frequency: {frequency_power:.3f}")
print(f"simulated light / heavy rate: {rate_high / rate_heavy:.3f}")
print(f"random-site test, site fraction: {share:.2f}")
print(f"random-site intensity / count: {independence_ratio:.3f}")
print(f"Debye frequency: {omega_debye / (2e12 * pi):.2f} THz")
print(f"rate factor beyond lowest order: {beyond_factor:.3f}")
print(f"rough longitudinal speed: {speed_long:.0f} m/s")
print(f"rough transverse speed: {speed_trans:.0f} m/s")
print(f"rate factor, unequal speeds: {speed_factor:.3f}")
print(f"longitudinal path, mass only: {path_long * um:.1f} um")
print(f"transverse path, mass only: {path_trans * um:.1f} um")
print(f"assumed relative spring change: {spring_change:.2f}")
print(f"rate factor, changed springs, lowest order: {spring_formula:.3f}")
print(f"spring change equal to mass part, lowest order: {equal_spring_change:.3f}")
print(f"Si isotope mass variance: {isotope_variance:.3e}")
print(f"isotope-only path: {path_isotope * um:.0f} um")
print(f"temperature: {temperature:.0f} K")
print(f"rough conductivity: {conductivity:.0f} W/(m K)")
print(f"mode heat capacity / kB, mean over frequency: {heat_average:.3f}")
print(f"anharmonic path at 300 K: {path_anharmonic * um:.2f} um")
print(f"rough hole mass: {hole_mass / me:.2f} electron masses")
print(f"rough deformation potential: {deformation_potential / qe:.1f} eV")
print(f"relative permittivity: {permittivity:.1f}")
print(f"mass density: {density:.0f} kg/m^3")
print(f"phonon wave number: {wave_number * 1e-9:.3f} 1/nm")
print(f"twice Fermi wave number: {2 * k_fermi * 1e-9:.3f} 1/nm")
print(f"hole Fermi energy: {fermi_energy / qe:.3f} eV")
print(f"unscreened hole absorption rate: {rate_hole:.3e} 1/s")
print(f"hole state sum / formula: {hole_ratio:.3f}")
print(f"hole-only path, unscreened: {path_hole_bare * um:.2f} um")
print(f"screening factor on rate: {screening:.3f}")
print(f"hole-only path, screened: {path_hole * um:.2f} um")
print(f"path without anharmonic part: {path_cold * um:.2f} um")
print(f"path with all four channels: {path_total * um:.2f} um")
print(f"mass-only path / total path: {path_boron / path_total:.0f}")
print("all tests passed")
```

Output:

```
boron density: 1.0e+20 cm^-3
phonon frequency: 2.0 THz
Debye speed: 6400 m/s
silicon lattice constant: 0.5431 nm
boron mass: 10.81 u
silicon mean mass: 28.086 u
mass contrast delta: -0.6151
delta squared: 0.3784
volume per Si atom V0: 0.02002 nm^3
boron site fraction: 0.00200
angular frequency: 1.2566e+13 rad/s
wavelength: 3.20 nm
boron spacing n^(-1/3): 2.15 nm
cross-section: 1.794e-04 nm^2
mass-only scattering rate: 1.148e+08 1/s
mass-only lifetime: 8.71 ns
MASS-ONLY MEAN FREE PATH: 55.7 um
same at 1 THz: 892 um
same at 4 THz: 3.48 um
simulated rate / formula: 0.970
simulated power of frequency: 3.909
simulated light / heavy rate: 0.796
random-site test, site fraction: 0.10
random-site intensity / count: 0.903
Debye frequency: 14.62 THz
rate factor beyond lowest order: 0.936
rough longitudinal speed: 9000 m/s
rough transverse speed: 5400 m/s
rate factor, unequal speeds: 1.230
longitudinal path, mass only: 63.7 um
transverse path, mass only: 38.2 um
assumed relative spring change: 0.30
rate factor, changed springs, lowest order: 1.317
spring change equal to mass part, lowest order: 0.533
Si isotope mass variance: 2.007e-04
isotope-only path: 210 um
temperature: 300 K
rough conductivity: 150 W/(m K)
mode heat capacity / kB, mean over frequency: 0.870
anharmonic path at 300 K: 0.70 um
rough hole mass: 0.50 electron masses
rough deformation potential: 5.0 eV
relative permittivity: 11.7
mass density: 2329 kg/m^3
phonon wave number: 1.963 1/nm
twice Fermi wave number: 2.872 1/nm
hole Fermi energy: 0.157 eV
unscreened hole absorption rate: 1.523e+10 1/s
hole state sum / formula: 0.962
hole-only path, unscreened: 0.42 um
screening factor on rate: 0.523
hole-only path, screened: 0.80 um
path without anharmonic part: 0.79 um
path with all four channels: 0.37 um
mass-only path / total path: 151
all tests passed
```
